# Jackson-damped Chebyshev spectra of the squared Casida operator and their resolution: a numerical check

```python
# Chebyshev kernel-polynomial spectrum of the squared Casida operator, Jackson damping.
# Omega = D^2 + 2 D^(1/2) K D^(1/2), D = orbital energy differences, eigenvalues w_n^2,
# f_n = (2/3) sum_k (v_k.F_n)^2, v_k = D^(1/2) d_k, S(w) = sum_n f_n delta(w - w_n).
# Window [lo, hi] in w^2, w^2 = b + a cos(theta), N moments, M = N+1.
# Result under test: each line is J(theta-theta_n)+J(theta+theta_n) with
# J(phi) = sin^2(pi/M) cos^2(M phi/2) / (pi M (cos phi - cos(pi/M))^2), so that
# sigma_w = (pi/M) h, FWHM = 2 u_half h / M, h = sqrt((w^2-lo)(hi-w^2))/(2w).
# Hartree atomic units.
import numpy as np
from numpy import pi, sin, cos, sqrt
from scipy import constants
from scipy.fft import dct
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, dft, lib, scf
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = constants.physical_constants['Hartree energy in eV'][0]
CLIGHT = 1 / constants.fine_structure
rng = np.random.default_rng(1)

def jackson(N):
    M, m = N + 1, np.arange(N)
    return ((M - m) * cos(pi * m / M) + sin(pi * m / M) / np.tan(pi / M)) / M
def J_closed(phi, N):
    M = N + 1; al = pi / M
    den = 2 * sin((phi + al) / 2) * sin((phi - al) / 2)
    return sin(al)**2 * cos(M * phi / 2)**2 / (pi * M * den**2)
def slope(w, lo, hi):
    return sqrt((w * w - lo) * (hi - w * w)) / (2 * w)
def angle(w, lo, hi):
    return np.arccos((w * w - (hi + lo) / 2) / ((hi - lo) / 2))
def series(c, w, lo, hi):
    # S(w) = (2w/a) [c0 + 2 sum c_m T_m(x)] / (pi sqrt(1-x^2))
    w = np.atleast_1d(w); a = (hi - lo) / 2; x = (w * w - (hi + lo) / 2) / a
    t = cos(np.outer(np.arccos(x), np.arange(len(c)))) @ c
    return 2 * w / a * (2 * t - c[0]) / (pi * sqrt(1 - x * x))
def measure(N, wn, lo, hi):
    # FWHM and height of one unit line, found on the summed series
    th = angle(wn, lo, hi); c = jackson(N) * cos(np.arange(N) * th)
    w_at = lambda u: sqrt((hi + lo) / 2 + (hi - lo) / 2 * cos(th + u * pi / (N + 1)))
    S = lambda w: series(c, w, lo, hi)[0]
    r = minimize_scalar(lambda w: -S(w), bounds=(w_at(.8), w_at(-.8)),
                        method='bounded', options={'xatol': 1e-12})
    half = lambda w: S(w) + r.fun / 2
    return (brentq(half, r.x, w_at(-1.8), xtol=1e-14)
            - brentq(half, w_at(1.8), r.x, xtol=1e-14)), -r.fun
def theta_density(c, K):
    pad = np.zeros(K); pad[:len(c)] = c
    return (np.arange(K) + .5) * pi / K, dct(pad, type=3) / K

# Jackson factors from the variational problem; closed form; positivity
n = 40
ev, vec = eigh_tridiagonal(np.zeros(n), .5 * np.ones(n - 1))
amp = vec[:, -1]
g_num = np.array([amp[:n - m] @ amp[m:] for m in range(n)])
assert np.allclose(g_num, jackson(n), atol=1e-12) and abs(ev[-1] - cos(pi / (n + 1))) < 1e-12
phi = np.linspace(.0013, pi, 500); cm = cos(np.outer(phi, np.arange(n)))
assert np.allclose((2 * cm @ g_num - 1) / (2 * pi), J_closed(phi, n), atol=1e-10)
assert (2 * cm.sum(1) - 1).min() < -1      # undamped series goes negative
for xn in (-.99, -.3, .6):                 # exact mean and variance by quadrature
    th, wt = theta_density(g_num * cos(np.arange(n) * np.arccos(xn)), 4 * n)
    mean = wt @ cos(th); var = wt @ (cos(th) - mean)**2
    assert wt.min() > -1e-14 and abs(wt.sum() - 1) < 1e-12
    assert abs(mean - xn * cos(pi / (n + 1))) < 1e-12
    assert abs(var - sin(pi / (n + 1))**2 * (n - (n - 1) * xn**2) / (n + 1)) < 1e-12
y = np.linspace(0, 1, 7); cheb = np.polynomial.Chebyshev.basis
assert np.allclose(cheb(9)(2 * y * y - 1), cheb(18)(y), atol=1e-10)

# Limit shape s(u) = (pi/2) int cos(pi t) cos(u t) dt over |t| < 1/2
tq, wq = np.polynomial.legendre.leggauss(40); tq = tq / 2; wq = wq * pi / 4 * cos(pi * tq)
s0 = lambda u: wq @ cos(u * tq)
s1 = lambda u: -wq @ (tq * sin(u * tq))
s2 = lambda u: -wq @ (tq * tq * cos(u * tq))
for u in (.7, 2.5, 6., 11.):
    assert abs(s0(u) - cos(u / 2) / (1 - u * u / pi**2)) < 1e-12
    assert abs(J_closed(u / 2001, 2000) / 2001 - 4 / pi**3 * s0(u)**2) < 1e-6
u_half = brentq(lambda u: s0(u)**2 - .5, 1, 2 * pi)
u_sp = brentq(lambda u: s1(u)**2 + s0(u) * s2(u), 1, 2 * pi)
lobe = -minimize_scalar(lambda u: -s0(u)**2, bounds=(3 * pi, 5 * pi), method='bounded').fun
fwhm = lambda N, w, lo, hi: 2 * u_half * slope(w, lo, hi) / (N + 1)
print(f"u_half = {u_half:.5f} ; FWHM/sigma = {2*u_half/pi:.4f} ; Gaussian {2*sqrt(2*np.log(2)):.4f}")
print(f"Sparrow separation/sigma = {2*u_sp/pi:.4f} ; first side lobe/peak = {lobe:.5f}")

# Model window 0.5 to 5 Ha
wl, wh = .5, 5.; lo, hi = wl**2, wh**2
print(f"model window: w- = {wl} Ha, w+ = {wh} Ha")
for w in (1., 2.5, 4.5):
    e = [measure(N, w, lo, hi)[0] / fwhm(N, w, lo, hi) - 1 for N in (200, 400)]
    assert abs(e[0]) < 1e-2 and abs(e[1]) < .3 * abs(e[0])   # second order in 1/M
    assert abs(measure(400, w, lo, hi)[1] * pi**3 * slope(w, lo, hi) / (4 * 401) - 1) < 2e-3
    print(f" w={w} Ha: FWHM(N=400)={fwhm(400,w,lo,hi):.6f} Ha, rel.err N=200,400: {e[0]:.2e},{e[1]:.2e}")
scan = np.arange(1.3, 1.9, .02); wid = np.array([measure(1000, w, lo, hi)[0] for w in scan])
wg = sqrt(wl * wh); worst = u_half * (wh - wl) / 1001
assert abs(scan[wid.argmax()] - wg) < .02 and abs(wid.max() / worst - 1) < 1e-3
print(f" N=1000 widest at {scan[wid.argmax()]:.2f} Ha (sqrt(w- w+) = {wg:.4f} Ha)")
print(f" widest FWHM measured {wid.max():.6f} Ha, formula {worst:.6f} Ha")
sig = pi / 1001 * slope(wg, lo, hi); grid = wg + sig * np.linspace(-2.5, 2.5, 400)
for frac, want in ((.9, 1), (1.1, 2)):
    d = frac * u_sp / pi * sig; m = np.arange(1000)
    c = jackson(1000) * (cos(m * angle(wg - d, lo, hi)) + cos(m * angle(wg + d, lo, hi)))
    S = series(c, grid, lo, hi)
    assert np.sum((S[1:-1] > S[:-2]) & (S[1:-1] > S[2:])) == want

# A dark eigenvalue outside [-1,1] grows out of roundoff
Q = np.linalg.qr(rng.standard_normal((60, 60)))[0]
H = (Q * np.r_[-1.001, np.linspace(-.99, .99, 59)]) @ Q.T
t0 = Q[:, 1:].sum(1); t1 = H @ t0; norms = []
for m in range(2000):
    t0, t1 = t1, 2 * H @ t1 - t0; norms.append(np.linalg.norm(t1))
rate = np.log(norms[1999] / norms[1499]) / 500
assert norms[-1] > 1e6 and abs(rate / np.arccosh(1.001) - 1) < 1e-3
print(f"dark state at x=-1.001: growth of ln(norm)/step {rate:.5f}, arccosh {np.arccosh(1.001):.5f}")

# Mn atom, spin-unrestricted LSDA, def2-SVP
mol = gto.M(atom='Mn 0 0 0', basis='def2-svp', spin=5, verbose=0)
nao = mol.nao; ovl = mol.intor('int1e_ovlp'); rint = mol.intor('int1e_r'); loc = mol.ao_loc_nr()
ao_l = np.concatenate([[mol.bas_angular(i)] * (loc[i + 1] - loc[i]) for i in range(mol.nbas)])
def mo_l(C):
    pop = C * (ovl @ C)
    return np.argmax([pop[ao_l == l].sum(0) for l in range(4)], axis=0)
def get_occ(mo_energy=None, mo_coeff=None):
    occ = np.zeros((2, nao))
    for s, conf in enumerate(((4, 6, 5), (4, 6, 0))):
        ls = mo_l(np.asarray(mo_coeff[s]))
        for l, k in enumerate(conf):
            idx = np.where(ls == l)[0]
            occ[s, idx[np.argsort(np.asarray(mo_energy[s])[idx])[:k]]] = 1
    return occ
def solve(field, dm0=None):
    mf = dft.UKS(mol); mf.xc = 'lda,vwn'; mf.chkfile = None
    mf.grids.atom_grid = (75, 194); mf.grids.prune = None; mf.small_rho_cutoff = 0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-6, 200
    hc = mf.get_hcore() + field * rint[2]
    mf.get_hcore = lambda *a: hc
    mf.get_occ = get_occ
    mf.kernel(dm0); assert mf.converged
    return mf
mf = solve(0.)
ao = dft.numint.eval_ao(mol, mf.grids.coords); wts = mf.grids.weights
P, R, D, core, names, rho = [], [], [], [], [], []
for s in range(2):
    C, e = np.asarray(mf.mo_coeff[s]), np.asarray(mf.mo_energy[s])
    o, v = np.where(mf.mo_occ[s] > 0)[0], np.where(mf.mo_occ[s] == 0)[0]
    ls = mo_l(C)
    lab = [f"{l + 1 + int(np.sum(ls[:i] == l)) // (2*l + 1)}{'spdf'[l]}" for i, l in enumerate(ls)]
    P.append(np.einsum('pi,qa->iapq', C[:, o], C[:, v]).reshape(-1, nao * nao))
    po, pv = ao @ C[:, o], ao @ C[:, v]
    R.append(np.einsum('gi,ga->iag', po, pv).reshape(-1, len(wts))); rho.append((po**2).sum(1))
    D.append((e[v][None] - e[o][:, None]).ravel()); core.append(np.repeat(np.arange(len(o)) < 5, len(v)))
    names += [f"{lab[i]}-{lab[a]}({'up' if s == 0 else 'dn'})" for i in o for a in v]
fxc = dft.libxc.eval_xc('lda,vwn', np.array(rho), spin=1, deriv=2)[2][0]
fxc = np.where((np.minimum(*rho) > 1e-12)[:, None], fxc, 0.) * wts[:, None]
Kab = (R[0] * fxc[:, 1]) @ R[1].T
K = np.block([[(R[0] * fxc[:, 0]) @ R[0].T, Kab], [Kab.T, (R[1] * fxc[:, 2]) @ R[1].T]])
P, D, core, names = np.vstack(P), np.concatenate(D), np.concatenate(core), np.array(names)
K += P @ mol.intor('int2e').reshape(nao * nao, -1) @ P.T
assert D.min() > 0
Om_all = np.diag(D**2) + 2 * sqrt(D)[:, None] * K * sqrt(D)[None]
V_all = sqrt(D)[:, None] * (P @ rint.reshape(3, -1).T)
lam_all, F = eigh(Om_all); assert lam_all[0] > 0
f_all = 2 / 3 * ((F.T @ V_all)**2).sum(1)
field = 1e-3
pol_ff = -np.einsum('spq,pq->', np.array(solve(field, mf.make_rdm1()).make_rdm1()), rint[2]) / field
pol = np.sum(f_all / lam_all)
assert abs(pol / pol_ff - 1) < 2e-3        # cubic field term and SCF residual
print(f"Mn LSDA/def2-SVP: E = {mf.e_tot:.5f} Ha, {nao} AOs, smallest D = {D.min():.5f} Ha")
print(f" alpha(0): sum f/w^2 = {pol:.3f}, field {field} a.u. gives {pol_ff:.3f} bohr^3")
act = ~core; Om, V, names = Om_all[np.ix_(act, act)], V_all[act], names[act]
lam, F = eigh(Om); w_n = sqrt(lam); f_n = 2 / 3 * ((F.T @ V)**2).sum(1)
print(f" pairs: all {len(D)}, 1s2s2p frozen {act.sum()}")
print(f" w_max: all {sqrt(lam_all[-1]):.3f} Ha, frozen {w_n[-1]:.4f} Ha ; w_min {w_n[0]:.5f} Ha")

# Upper edge by Lanczos with full reorthogonalisation
steps = 60; q = rng.standard_normal(len(Om)); B = [q / np.linalg.norm(q)]; al, be = [], []
for j in range(steps):
    r = Om @ B[-1]; al.append(B[-1] @ r); Bm = np.array(B)
    for _ in range(2):
        r -= Bm.T @ (Bm @ r)
    be.append(np.linalg.norm(r)); B.append(r / be[-1])
ritz, sv = eigh_tridiagonal(np.array(al), np.array(be[:-1]))
lo, hi = 0., 1.01 * ritz[-1]; wp = sqrt(hi)
assert ritz[-1] < lam[-1] * (1 + 1e-12) and lam[-1] < hi
print(f" Lanczos {steps} steps: Ritz {ritz[-1]:.4f} Ha^2, residual {abs(be[-1]*sv[-1,-1]):.1e} Ha^2")
print(f" window lo = {lo} Ha^2, hi = {hi:.4f} Ha^2, w+ = {wp:.4f} Ha, a = b = {hi/2:.4f} Ha^2")

# Moments with the doubling identities
N = 2000; M = N + 1; H = (Om - hi / 2 * np.eye(len(Om))) / (hi / 2)
t0, t1 = V, H @ V; m0, m1 = np.sum(V * V), np.sum(V * t1); mu = np.zeros(N)
for k in range(N // 2):
    mu[2 * k] = 2 * np.sum(t0 * t0) - m0; mu[2 * k + 1] = 2 * np.sum(t1 * t0) - m1
    t0, t1 = t1, 2 * H @ t1 - t0
mu *= 2 / 3; th_n = angle(w_n, lo, hi); g = jackson(N)
dmu = np.abs(mu - f_n @ cos(np.outer(th_n, np.arange(N)))).max()
assert dmu < 1e-8 * mu[0]
grid = np.linspace(.02, .99 * wp, 400); S = series(g * mu, grid, lo, hi); tg = angle(grid, lo, hi)[:, None]
S_ref = (J_closed(tg - th_n, N) + J_closed(tg + th_n, N)) @ f_n / slope(grid, lo, hi)
assert np.abs(S - S_ref).max() < 1e-6 * S.max() and S.min() > -1e-8 * S.max()
t = (np.arange(3000) + .5) * pi / 6000
total = np.sum(series(g * mu, wp * sin(t), lo, hi) * wp * cos(t)) * pi / 6000
assert abs(total / f_n.sum() - 1) < 1e-8
print(f" N = {N}, pi/M = {pi/M:.6e} rad, products per direction {N//2}")
print(f" mu0,mu1,mu2 = {mu[0]:.5f}, {mu[1]:.5f}, {mu[2]:.5f} ; max moment error {dmu:.1e}")
print(f" integral of S = {total:.6f} ; sum f = {f_n.sum():.6f}")

groups = np.split(np.arange(len(w_n)), np.where(np.diff(w_n) > 1e-5)[0] + 1)
lw = np.array([w_n[i].mean() for i in groups]); lf = np.array([f_n[i].sum() for i in groups])
bright = np.where(lf > 1e-2)[0]
strong = int(np.argmax(lf * (lw < .5))); semi = int(np.argmax(lf * (lw > 1.2) * (lw < 2.6)))
for i in sorted({int(bright[0]), int(bright[1]), strong, semi}):
    w = lw[i]; wt = (F[:, groups[i]]**2).mean(1)
    top = sorted(((wt[names == x].sum(), x) for x in set(names)), reverse=True)[:2]
    fm, hm = measure(N, w, lo, hi); Sw = series(g * mu, w, lo, hi)[0]; h = slope(w, lo, hi)
    assert abs(fm / fwhm(N, w, lo, hi) - 1) < 1e-3 and abs(hm * pi**3 * h / (4 * M) - 1) < 1e-3
    print(f"line {w:.5f} Ha = {w*EV:.3f} eV, f = {lf[i]:.4f}, " + ", ".join(f"{x} {p:.2f}" for p, x in top))
    print(f"  h = {h:.4f} Ha/rad, sigma = {pi/M*h:.6f} Ha")
    print(f"  FWHM formula {fwhm(N,w,lo,hi):.6f} Ha = {fwhm(N,w,lo,hi)*EV:.4f} eV, measured {fm:.6f} Ha")
    print(f"  S = {Sw:.3f} 1/Ha (isolated {lf[i]*4*M/(pi**3*h):.3f}), cross section {2*pi**2*Sw/CLIGHT:.3f} bohr^2")

# rms width in w against sigma_lambda/(2w) at the lowest bright line
w = lw[bright[0]]; xn = 2 * w * w / hi - 1
th, wt = theta_density(g * cos(np.arange(N) * np.arccos(xn)), 8 * N)
om = wp * cos(th / 2); rms = sqrt(wt @ (om - wt @ om)**2); rms_l = sqrt(wt @ (om**2 - wt @ om**2)**2)
sig_l = hi / 2 * sin(pi / M) * sqrt((N - (N - 1) * xn**2) / M)
assert abs(rms_l / sig_l - 1) < 1e-7 and abs(rms / (pi / M * slope(w, lo, hi)) - 1) < .03
assert sig_l / (2 * w) > 1.03 * rms
print(f"lowest bright line: x = {xn:.6f}, M(pi-theta) = {M*(pi-np.arccos(xn)):.1f}")
print(f"  rms in w {rms:.6f} Ha ; sigma_lambda {sig_l:.6f} Ha^2 ; sigma_lambda/2w {sig_l/(2*w):.6f} Ha")
target = .1 / EV
for tag, top in (("frozen core", hi), ("all electrons", 1.01 * lam_all[-1])):
    print(f"  N for FWHM 0.1 eV ({target:.6f} Ha), {tag}: {int(np.ceil(2*u_half*slope(w,0.,top)/target))-1}")
need = int(np.ceil(2 * u_half * slope(w, 0., hi) / target)) - 1
assert abs(measure(need, w, 0., hi)[0] / target - 1) < 1e-3

# Padding the low edge below zero widens the low lines
w = lw[strong]; p = .0025 * hi; fp = measure(N, w, -p, hi)[0]; f0 = measure(N, w, 0., hi)[0]
assert abs(fp / fwhm(N, w, -p, hi) - 1) < .08 and fp > 1.3 * f0   # error of order (sigma/w)^2
print(f"padding lo = {-p:.4f} Ha^2 at {w:.5f} Ha: FWHM measured {fp:.6f}, formula {fwhm(N,w,-p,hi):.6f} Ha")
print(f"  widening measured {fp/f0:.3f}, sqrt(1+p/w^2) = {sqrt(1+p/w**2):.3f}")
i_all = np.argmax(f_all * (lam_all < .25))
print(f"strongest valence line with core unfrozen: {sqrt(lam_all[i_all]):.5f} Ha")
print("OK")
```

Running it gives:

```
u_half = 3.73524 ; FWHM/sigma = 2.3779 ; Gaussian 2.3548
Sparrow separation/sigma = 2.1527 ; first side lobe/peak = 0.00501
model window: w- = 0.5 Ha, w+ = 5.0 Ha
 w=1.0 Ha: FWHM(N=400)=0.039519 Ha, rel.err N=200,400: 2.86e-04,7.16e-05
 w=2.5 Ha: FWHM(N=400)=0.039519 Ha, rel.err N=200,400: 5.31e-05,1.34e-05
 w=4.5 Ha: FWHM(N=400)=0.020175 Ha, rel.err N=200,400: -9.60e-05,-2.41e-05
 N=1000 widest at 1.58 Ha (sqrt(w- w+) = 1.5811 Ha)
 widest FWHM measured 0.016792 Ha, formula 0.016792 Ha
dark state at x=-1.001: growth of ln(norm)/step 0.04472, arccosh 0.04472
Mn LSDA/def2-SVP: E = -1148.43670 Ha, 31 AOs, smallest D = 0.02392 Ha
 alpha(0): sum f/w^2 = 36.453, field 0.001 a.u. gives 36.451 bohr^3
 pairs: all 450, 1s2s2p frozen 265
 w_max: all 236.993 Ha, frozen 6.3428 Ha ; w_min 0.02046 Ha
 Lanczos 60 steps: Ritz 40.2308 Ha^2, residual 1.1e-08 Ha^2
 window lo = 0.0 Ha^2, hi = 40.6331 Ha^2, w+ = 6.3744 Ha, a = b = 20.3166 Ha^2
 N = 2000, pi/M = 1.570011e-03 rad, products per direction 1000
 mu0,mu1,mu2 = 12.28078, -5.68975, -4.73154 ; max moment error 7.9e-12
 integral of S = 12.280785 ; sum f = 12.280785
line 0.22999 Ha = 6.258 eV, f = 1.3431, 4s-4p(up) 0.52, 4s-4p(dn) 0.35
  h = 3.1851 Ha/rad, sigma = 0.005001 Ha
  FWHM formula 0.011891 Ha = 0.3236 eV, measured 0.011891 Ha
  S = 108.858 1/Ha (isolated 108.856), cross section 15.680 bohr^2
line 0.30193 Ha = 8.216 eV, f = 0.8944, 3d-4p(up) 0.87, 4s-4p(dn) 0.08
  h = 3.1836 Ha/rad, sigma = 0.004998 Ha
  FWHM formula 0.011886 Ha = 0.3234 eV, measured 0.011886 Ha
  S = 72.520 1/Ha (isolated 72.519), cross section 10.446 bohr^2
line 1.85228 Ha = 50.403 eV, f = 1.1775, 3p-3d(dn) 0.96, 3d-4f(up) 0.02
  h = 3.0497 Ha/rad, sigma = 0.004788 Ha
  FWHM formula 0.011386 Ha = 0.3098 eV, measured 0.011386 Ha
  S = 99.666 1/Ha (isolated 99.666), cross section 14.356 bohr^2
lowest bright line: x = -0.997396, M(pi-theta) = 144.4
  rms in w 0.004993 Ha ; sigma_lambda 0.002407 Ha^2 ; sigma_lambda/2w 0.005233 Ha
  N for FWHM 0.1 eV (0.003675 Ha), frozen core: 6474
  N for FWHM 0.1 eV (0.003675 Ha), all electrons: 242083
padding lo = -0.1016 Ha^2 at 0.22999 Ha: FWHM measured 0.020300, formula 0.020321 Ha
  widening measured 1.707, sqrt(1+p/w^2) = 1.709
strongest valence line with core unfrozen: 0.22997 Ha
OK
```
